**Harmonics of the angle error in a sine-cosine magnetic sensor**

The program computes the error of the arctangent reading for channels with amplitudes $A_x,A_y$ and offsets $O_x,O_y$. With $A=(A_x+A_y)/2$, $\kappa=(A_x-A_y)/(A_x+A_y)$ and $o=(O_x+iO_y)/A$, the first harmonic of the error is $o$ and the second is $\kappa-o^2/2$, in radians and per signal period, provided that $|o|+|\kappa|<1$. It asserts these coefficients and the third one against harmonics extracted from the readings, for small faults and for larger ones that still meet this condition. It also asserts the error frequencies in simulated time signals, the single-fault peaks, the bound on the first-order remainder and the effect of partial and full corrections. For amplitudes of 102 and 98 mV and offsets of 2 and −1 mV, the output shows a first harmonic of 1.281° and a second of 1.137°. At 3000 rpm with one signal period per turn, offset errors appear at 50 Hz and mismatch errors at 100 Hz; with two periods per turn both frequencies double. Further cases size skewed channels, a stray field, signal distortion, heating and thermal noise.

## Program and output

```python
"""Angle error of a sine-cosine magnetic sensor.

Channels: Vx = ax*cos(theta) + ox,  Vy = ay*sin(theta) + oy.
Reading:  atan2(Vy, Vx); error = reading - theta, in radians.
Result under test, with A = (ax+ay)/2, kappa = (ax-ay)/(ax+ay),
o = (ox + i*oy)/A and u = exp(-i*theta):
  error = Im log(1 + o*u + kappa*u**2)
        ~ (oy/A)*cos(theta) - (ox/A)*sin(theta) - kappa*sin(2*theta),
so offsets act once per signal period and mismatch acts twice.
Harmonic n is the complex c_n in error = mean + sum Im(c_n * u**n).
"""
import numpy as np
from scipy.constants import k as k_boltzmann

theta = 2 * np.pi * np.arange(7200) / 7200
deg = np.degrees


def wrap(angle):
    return np.angle(np.exp(1j * angle))


def channels(angle, ax, ay, ox, oy):
    return ax * np.cos(angle) + ox, ay * np.sin(angle) + oy


def angle_error(angle, ax, ay, ox, oy):
    vx, vy = channels(angle, ax, ay, ox, oy)
    return wrap(np.arctan2(vy, vx) - angle)


def harmonic(error, n):
    return 2j * np.mean(error * np.exp(1j * n * theta))


def first_order(angle, ax, ay, ox, oy):
    mean_amp = (ax + ay) / 2
    mismatch = (ax - ay) / (ax + ay)
    return ((oy * np.cos(angle) - ox * np.sin(angle)) / mean_amp
            - mismatch * np.sin(2 * angle))


# Example, voltages in mV
ax, ay, ox, oy = 102.0, 98.0, 2.0, -1.0
A = (ax + ay) / 2
kappa = (ax - ay) / (ax + ay)
o = (ox + 1j * oy) / A
print(f"Cosine, sine amplitudes: {ax:.1f}, {ay:.1f} mV")
print(f"Cosine, sine offsets: {ox:.1f}, {oy:.1f} mV")
print(f"Mean amplitude A: {A:.1f} mV")
print(f"Mismatch kappa: {kappa:.4f}")
print(f"Relative offset |o|: {abs(o):.5f}")

# Error frequencies from time signals, each fault alone
rpm = 3000.0
turn_rate = rpm / 60
n_samples, duration = 4000, 10 / turn_rate
time = np.arange(n_samples) * duration / n_samples
freqs = np.fft.rfftfreq(n_samples, duration / n_samples)
print(f"Speed: {rpm:.0f} rpm; rotation frequency: {turn_rate:.1f} Hz")
for periods, name in ((1, "GMR-type"), (2, "AMR-type")):
    signal_angle = 2 * np.pi * turn_rate * periods * time
    found = []
    for fault in ((A, A, ox, oy), (ax, ay, 0.0, 0.0)):
        mechanical_error = angle_error(signal_angle, *fault) / periods
        spectrum = np.abs(np.fft.rfft(mechanical_error))
        found.append(freqs[1 + np.argmax(spectrum[1:])])
    assert np.allclose(found, [periods * turn_rate, 2 * periods * turn_rate])
    print(f"{name}, {periods} period(s)/turn: offset error at "
          f"{found[0]:.1f} Hz, mismatch error at {found[1]:.1f} Hz")

# Half-turn comparison
for degrees in (60.0, 240.0):
    angle = np.radians(degrees)
    vx, vy = channels(angle, ax, ay, ox, oy)
    err = angle_error(angle, ax, ay, ox, oy)
    off_part = first_order(angle, A, A, ox, oy)
    mis_part = first_order(angle, ax, ay, 0.0, 0.0)
    print(f"At {degrees:.0f} deg: Vx = {vx:.3f} mV, Vy = {vy:.3f} mV, "
          f"reading = {deg(np.arctan2(vy, vx)) % 360:.3f} deg")
    print(f"  exact error {deg(err):.3f} deg; first-order offset part "
          f"{deg(off_part):.3f}, mismatch part {deg(mis_part):.3f} deg")
offset_only = angle_error(theta, A, A, ox, oy)
mismatch_only = angle_error(theta, ax, ay, 0.0, 0.0)
half = len(theta) // 2
assert np.max(np.abs(mismatch_only - np.roll(mismatch_only, half))) < 1e-12
# the offset error reverses only up to second order in |o|
assert np.max(np.abs(offset_only + np.roll(offset_only, half))) < 1.1 * abs(o)**2

# Peaks of each fault alone
assert abs(np.max(np.abs(offset_only)) - np.arcsin(abs(o))) < 1e-6
assert abs(np.max(np.abs(mismatch_only)) - np.arcsin(kappa)) < 1e-6
print(f"Peak error, offsets alone: {deg(np.max(np.abs(offset_only))):.3f} deg")
print(f"Peak error, mismatch alone: {deg(np.max(np.abs(mismatch_only))):.3f} deg")

# Both faults: harmonics from the readings against the series coefficients
both = angle_error(theta, ax, ay, ox, oy)
big = (125.0, 75.0, 30.0, 20.0)
for case in ((ax, ay, ox, oy), big):
    err = angle_error(theta, *case)
    amp = (case[0] + case[1]) / 2
    mis = (case[0] - case[1]) / (case[0] + case[1])
    off = (case[2] + 1j * case[3]) / amp
    predicted = [off, mis - off**2 / 2, off**3 / 3 - off * mis]
    measured = [harmonic(err, n) for n in (1, 2, 3)]
    assert np.allclose(measured, predicted, atol=1e-10, rtol=0)
for n in (1, 2, 3):
    print(f"Both faults, harmonic {n}: {deg(abs(harmonic(both, n))):.4f} deg")
print(f"Second harmonic from offsets alone: "
      f"{deg(abs(harmonic(offset_only, 2))):.4f} deg")
print(f"Peak error, both faults: {deg(np.max(np.abs(both))):.3f} deg")

# First-order remainder: bound and quadratic scaling
remainder = np.max(np.abs(both - first_order(theta, ax, ay, ox, oy)))
size = abs(o) + abs(kappa)
bound = size**2 / (2 * (1 - size))
halved = (A * (1 + kappa / 2), A * (1 - kappa / 2), ox / 2, oy / 2)
remainder_half = np.max(np.abs(angle_error(theta, *halved)
                               - first_order(theta, *halved)))
assert remainder <= bound
assert 3.8 < remainder / remainder_half < 4.2
print(f"First-order remainder: {deg(remainder):.4f} deg; "
      f"bound: {deg(bound):.4f} deg")
print(f"Remainder ratio when faults are halved: "
      f"{remainder / remainder_half:.3f}")

# Large mismatch alone: even harmonics only
large = angle_error(theta, 160.0, 40.0, 0.0, 0.0)
large_kappa = (160.0 - 40.0) / (160.0 + 40.0)
assert max(abs(harmonic(large, n)) for n in (1, 3, 5)) < 1e-10
assert abs(harmonic(large, 2) - large_kappa) < 1e-10
assert abs(harmonic(large, 4) + large_kappa**2 / 2) < 1e-10
print(f"Mismatch kappa = {large_kappa:.2f} alone: harmonics 1, 2, 4 = "
      f"{deg(abs(harmonic(large, 1))):.3f}, {deg(abs(harmonic(large, 2))):.3f}, "
      f"{deg(abs(harmonic(large, 4))):.3f} deg")

# Turn counting fails when the offset circle does not enclose the origin
for ratio, expected in ((0.8, 1), (1.2, 0)):
    closed = np.append(theta, 2 * np.pi)
    vx, vy = channels(closed, 1.0, 1.0, ratio, 0.0)
    path = np.unwrap(np.arctan2(vy, vx))
    turns = (path[-1] - path[0]) / (2 * np.pi)
    assert abs(turns - expected) < 1e-9
    print(f"Offset/amplitude = {ratio:.1f}: turns read per true turn = "
          f"{abs(turns):.0f}")

# Corrections estimated from the extremes of the recorded channels
vx, vy = channels(theta, ax, ay, ox, oy)
mid_x, mid_y = (vx.max() + vx.min()) / 2, (vy.max() + vy.min()) / 2
amp_x, amp_y = (vx.max() - vx.min()) / 2, (vy.max() - vy.min()) / 2
no_offset = wrap(np.arctan2(vy - mid_y, vx - mid_x) - theta)
equal_gain = wrap(np.arctan2(vy / amp_y, vx / amp_x) - theta)
corrected = wrap(np.arctan2((vy - mid_y) / amp_y, (vx - mid_x) / amp_x) - theta)
assert abs(harmonic(no_offset, 1)) < 1e-10
assert abs(harmonic(no_offset, 2) - kappa) < 1e-10
assert abs(abs(harmonic(equal_gain, 1)) - np.hypot(ox / ax, oy / ay)) < 1e-10
assert abs(harmonic(equal_gain, 2)) < abs(o)**2
assert np.max(np.abs(corrected)) < 1e-10
for label, err in (("Offsets removed", no_offset),
                   ("Gains equalized only", equal_gain),
                   ("Both corrected", corrected)):
    print(f"{label}: harmonics 1, 2 = {deg(abs(harmonic(err, 1))):.4f}, "
          f"{deg(abs(harmonic(err, 2))):.4f} deg")

# Neglected effects, each simulated alone
skew = np.radians(0.5)
skewed = wrap(np.arctan2(np.sin(theta + skew), np.cos(theta)) - theta)
assert abs(np.mean(skewed) - skew / 2) < 1e-10
assert abs(abs(harmonic(skewed, 2)) - np.tan(skew / 2)) < 1e-10
print(f"Non-orthogonality {deg(skew):.2f} deg: constant error "
      f"{deg(np.mean(skewed)):.3f} deg, harmonic 2 "
      f"{deg(abs(harmonic(skewed, 2))):.3f} deg")

magnet_field, stray_field = 30.0, 0.5
strayed = wrap(np.arctan2(magnet_field * np.sin(theta),
                          magnet_field * np.cos(theta) + stray_field) - theta)
assert abs(abs(harmonic(strayed, 1)) - stray_field / magnet_field) < 1e-10
print(f"Stray field {stray_field:.1f} mT on {magnet_field:.0f} mT: harmonic 1 "
      f"{deg(abs(harmonic(strayed, 1))):.3f} deg")

distortion = 0.003
distorted = wrap(np.arctan2(np.sin(theta) - distortion * np.sin(3 * theta),
                            np.cos(theta) + distortion * np.cos(3 * theta))
                 - theta)
assert abs(harmonic(distorted, 4) - distortion) < 1e-10
assert abs(harmonic(distorted, 2)) < 1e-10
print(f"Channel third harmonic {100 * distortion:.1f} %: angle harmonic 4 "
      f"{deg(abs(harmonic(distorted, 4))):.3f} deg")

heating, amp_slope, offset_slope = 100.0, -0.001, 0.005
gain = 1 + amp_slope * heating
drift = offset_slope * heating
hot = angle_error(theta, gain * ax, gain * ay, ox + drift, oy + drift)
assert abs(abs(harmonic(hot, 1))
           - np.hypot(ox + drift, oy + drift) / (gain * A)) < 1e-10
print(f"Heating {heating:.0f} K: amplitude slope {100 * amp_slope:.1f} %/K, "
      f"offset slope {1000 * offset_slope:.0f} uV/K per channel")
print(f"  hot harmonics 1, 2 = {deg(abs(harmonic(hot, 1))):.3f}, "
      f"{deg(abs(harmonic(hot, 2))):.3f} deg")

temperature, resistance, bandwidth = 300.0, 2000.0, 1.0e4
noise_mv = 1e3 * np.sqrt(4 * k_boltzmann * temperature * resistance * bandwidth)
rng = np.random.default_rng(7)
noise = rng.normal(0.0, noise_mv, (2, 200000))
noisy = np.arctan2(A * np.sin(0.7) + noise[1], A * np.cos(0.7) + noise[0])
noise_angle = np.std(noisy)
# statistical uncertainty of the standard deviation is about 0.2 %
assert abs(noise_angle / (noise_mv / A) - 1) < 0.01
print(f"Noise inputs: {temperature:.0f} K, {resistance:.0f} ohm, "
      f"{bandwidth / 1000:.0f} kHz")
print(f"Thermal noise: {1000 * noise_mv:.3f} uV rms, "
      f"angle noise {deg(noise_angle):.6f} deg rms")

print("all good")
```

Printed output:

```
Cosine, sine amplitudes: 102.0, 98.0 mV
Cosine, sine offsets: 2.0, -1.0 mV
Mean amplitude A: 100.0 mV
Mismatch kappa: 0.0200
Relative offset |o|: 0.02236
Speed: 3000 rpm; rotation frequency: 50.0 Hz
GMR-type, 1 period(s)/turn: offset error at 50.0 Hz, mismatch error at 100.0 Hz
AMR-type, 2 period(s)/turn: offset error at 100.0 Hz, mismatch error at 200.0 Hz
At 60 deg: Vx = 53.000 mV, Vy = 83.870 mV, reading = 57.710 deg
  exact error -2.290 deg; first-order offset part -1.279, mismatch part -0.992 deg
At 240 deg: Vx = -49.000 mV, Vy = -85.870 mV, reading = 240.290 deg
  exact error 0.290 deg; first-order offset part 1.279, mismatch part -0.992 deg
Peak error, offsets alone: 1.281 deg
Peak error, mismatch alone: 1.146 deg
Both faults, harmonic 1: 1.2812 deg
Both faults, harmonic 2: 1.1374 deg
Both faults, harmonic 3: 0.0255 deg
Second harmonic from offsets alone: 0.0143 deg
Peak error, both faults: 2.369 deg
First-order remainder: 0.0503 deg; bound: 0.0537 deg
Remainder ratio when faults are halved: 3.962
Mismatch kappa = 0.60 alone: harmonics 1, 2, 4 = 0.000, 34.377, 10.313 deg
Offset/amplitude = 0.8: turns read per true turn = 1
Offset/amplitude = 1.2: turns read per true turn = 0
Offsets removed: harmonics 1, 2 = 0.0000, 1.1459 deg
Gains equalized only: harmonics 1, 2 = 1.2665, 0.0140 deg
Both corrected: harmonics 1, 2 = 0.0000, 0.0000 deg
Non-orthogonality 0.50 deg: constant error 0.250 deg, harmonic 2 0.250 deg
Stray field 0.5 mT on 30 mT: harmonic 1 0.955 deg
Channel third harmonic 0.3 %: angle harmonic 4 0.172 deg
Heating 100 K: amplitude slope -0.1 %/K, offset slope 5 uV/K per channel
  hot harmonics 1, 2 = 1.623, 1.125 deg
Noise inputs: 300 K, 2000 ohm, 10 kHz
Thermal noise: 0.576 uV rms, angle noise 0.000329 deg rms
all good
```
